**Copper's temperature coefficient with a constant solute resistivity**

If a temperature-independent solute resistivity `rho_s` adds to copper's resistivity `rho_cu`, the slope d(rho)/dT is unchanged and `alpha_alloy = alpha_cu / (1 + rho_s/rho_cu)`, where `alpha` is the slope divided by the resistivity at the same temperature. For rough copper values at 293 K and a solute term of 1.3 microohm cm, the output shows `alpha` falling from 4000 to 2267 ppm/K, while a 50 K rise adds 0.34 microohm cm to both metals. The program simulates free flights ended by two competing random processes and asserts that the resistivities add and the slope is kept, within statistical tolerances of 1 % and 4 %. It also asserts the formula for `alpha` against numerical derivatives of a Bloch-Grüneisen curve at three temperatures. Further assertions compare closed formulas with direct calculations for two unequal electron groups, free thermal expansion and diffuse surface scattering in a 1000 nm thick line. For the chosen values, each of these three effects lowers the alloy's coefficient by less than 1 %. Grain boundaries, side walls and solute clustering are not modelled.

## Verification by program

```python
# Result under test: if a temperature-independent solute resistivity rho_s
# adds to copper's resistivity rho_cu(T), the slope d(rho)/dT is unchanged and
#     alpha_alloy = alpha_cu / (1 + rho_s / rho_cu),
# where alpha = (1/rho) d(rho)/dT, both taken at the same temperature.
# Resistivities are in microohm cm, temperatures in K, lengths in nm.
# The copper inputs are rough typical values.
import numpy as np
from scipy.integrate import quad
from scipy.constants import hbar, e

T_ROOM = 293.0
T_USE = 378.0
RHO_CU = 1.7
SLOPE_CU = 0.0068
RHO_S = 1.3
DEBYE_T = 330.0
EXPANSION = 1.7e-5        # linear expansion coefficient, 1/K
DENSITY = 8.5e28          # conduction electrons per cubic metre
THICKNESS = 1000.0        # line thickness, nm
ANISOTROPY = 0.3          # relative spread of phonon scattering, chosen
RISE = 50.0               # temperature rise of the example, K


def derivative(function, x, step):
    return (function(x + step) - function(x - step)) / (2 * step)


def alpha_with_solute(alpha_pure, rho_pure, rho_solute):
    return alpha_pure / (1 + rho_solute / rho_pure)


alpha_cu = SLOPE_CU / RHO_CU
rho_alloy = RHO_CU + RHO_S
alpha_alloy = alpha_with_solute(alpha_cu, RHO_CU, RHO_S)

# --- Free flights ended by whichever of two random processes comes first ---
# Rates are measured in the resistivity that each process causes alone.
rng = np.random.default_rng(12345)


def simulated_resistivity(phonon_rate, solute_rate, flights=4_000_000):
    times = rng.exponential(1 / phonon_rate, flights)
    if solute_rate > 0:
        other = rng.exponential(1 / solute_rate, flights)
        times = np.minimum(times, other)
    # Unit acceleration from rest: time-averaged velocity over all flights.
    drift = 0.5 * np.sum(times**2) / np.sum(times)
    return 1 / drift


SPAN = 100.0
hot_phonon = RHO_CU + SLOPE_CU * SPAN
sim_cold = simulated_resistivity(RHO_CU, RHO_S)
sim_hot = simulated_resistivity(hot_phonon, RHO_S)
sim_slope = (sim_hot - sim_cold) / SPAN
# Tolerances cover the statistical noise of the finite sample.
assert abs(sim_cold / rho_alloy - 1) < 0.01
assert abs(sim_slope / SLOPE_CU - 1) < 0.04
assert abs(sim_slope / sim_cold / alpha_alloy - 1) < 0.04


# --- Curved phonon resistivity from the Bloch-Grueneisen integral ---
def bloch_shape(temperature):
    upper = DEBYE_T / temperature
    integral = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
                    0, upper, epsabs=1e-13, epsrel=1e-12)[0]
    return integral / upper**5


bloch_scale = RHO_CU / bloch_shape(T_ROOM)


def bloch_rho(temperature):
    return bloch_scale * bloch_shape(temperature)


bloch_slope = derivative(bloch_rho, T_ROOM, 0.5)
bloch_alpha = bloch_slope / RHO_CU
# The rough input slope must be consistent with phonon scattering.
assert abs(bloch_alpha / alpha_cu - 1) < 0.05
for test_t in (150.0, T_ROOM, 400.0):
    pure_alpha = derivative(lambda t: np.log(bloch_rho(t)), test_t, 0.5)
    direct = derivative(lambda t: np.log(bloch_rho(t) + RHO_S), test_t, 0.5)
    formula = alpha_with_solute(pure_alpha, bloch_rho(test_t), RHO_S)
    assert abs(direct / formula - 1) < 1e-4
tangent_use = RHO_CU + bloch_slope * (T_USE - T_ROOM)
curvature_error = bloch_rho(T_USE) - tangent_use
assert abs(curvature_error) < 0.01 * (rho_alloy + SLOPE_CU * 85)


# --- Two equal electron groups conducting in parallel ---
def parallel_rho(rho_phonon, solute_spread):
    signs = np.array([1.0, -1.0])
    phonon = rho_phonon / (1 - ANISOTROPY**2) * (1 + ANISOTROPY * signs)
    solute = RHO_S / (1 - solute_spread**2) * (1 + solute_spread * signs)
    return 1 / np.mean(1 / (phonon + solute))


p_mean = RHO_CU / (1 - ANISOTROPY**2)
excess = ANISOTROPY**2 * p_mean * RHO_S / (p_mean + RHO_S)
slope_gain = (ANISOTROPY**2 / (1 - ANISOTROPY**2)
              * (RHO_S / (p_mean + RHO_S))**2)
assert abs(parallel_rho(RHO_CU, 0.0) - rho_alloy - excess) < 1e-10
numeric_gain = derivative(lambda r: parallel_rho(r, 0.0), RHO_CU, 1e-4) - 1
assert abs(numeric_gain - slope_gain) < 1e-7
# Equal anisotropy of both mechanisms restores simple addition.
assert abs(parallel_rho(RHO_CU, ANISOTROPY) - rho_alloy) < 1e-10
alpha_groups = SLOPE_CU * (1 + slope_gain) / (rho_alloy + excess)


# --- Resistance of a freely expanding conductor ---
def resistance(temperature):
    stretch = 1 + EXPANSION * (temperature - T_ROOM)
    rho = rho_alloy + SLOPE_CU * (temperature - T_ROOM)
    return rho * stretch / stretch**2


alpha_resistance = alpha_alloy - EXPANSION
direct = derivative(resistance, T_ROOM, 0.01) / resistance(T_ROOM)
assert abs(direct - alpha_resistance) < 1e-8

# --- Diffuse top and bottom faces of a wide line ---
k_fermi = (3 * np.pi**2 * DENSITY)**(1 / 3)
rho_lambda = hbar * k_fermi / (DENSITY * e**2) * 1e17   # microohm cm nm
mean_path = rho_lambda / rho_alloy
surface_term = 3 * rho_lambda / (8 * THICKNESS)
nodes_u, weights_u = np.polynomial.legendre.leggauss(60)
nodes_t, weights_t = np.polynomial.legendre.leggauss(300)
u = (nodes_u + 1) / 2
wu = weights_u / 2
t = (nodes_t + 1) / 2
wt = weights_t / 2


def film_rho(bulk_rho):
    # Depth is thickness * t**2, which resolves the layer near the face.
    path = rho_lambda / bulk_rho
    lost = np.exp(-THICKNESS * t[None, :]**2 / (path * u[:, None]))
    depth_mean = lost @ (wt * 2 * t)
    loss = 1.5 * np.sum(wu * (1 - u**2) * depth_mean)
    return bulk_rho / (1 - loss)


# The thick-line form drops terms of relative order mean_path / THICKNESS.
assert abs((film_rho(rho_alloy) - rho_alloy) / surface_term - 1) < 0.02
assert abs(derivative(film_rho, rho_alloy, 0.01) - 1) < 1e-3
alpha_film = SLOPE_CU / (rho_alloy + surface_term)


def percent(value):
    return 100 * (value / alpha_alloy - 1)


print("INPUTS (copper values rough)")
print(f"room temperature: {T_ROOM:.0f} K")
print(f"copper resistivity: {RHO_CU:.1f} microohm cm")
print(f"copper slope: {SLOPE_CU:.4f} microohm cm/K")
print(f"solute resistivity: {RHO_S:.1f} microohm cm")
print("MAIN RESULTS")
print(f"alloy resistivity: {rho_alloy:.1f} microohm cm")
print(f"alpha copper: {1e3 * alpha_cu:.2f} 1e-3/K")
print(f"alpha copper: {1e6 * alpha_cu:.0f} ppm/K")
print(f"alpha alloy: {1e3 * alpha_alloy:.2f} 1e-3/K")
print(f"alpha alloy: {1e6 * alpha_alloy:.0f} ppm/K")
print(f"ratio alloy/copper: {alpha_alloy / alpha_cu:.3f}")
print(f"reduction of alpha: {100 * (1 - alpha_alloy / alpha_cu):.1f} %")
print(f"temperature rise: {RISE:.0f} K")
print(f"added resistivity, both: {SLOPE_CU * RISE:.2f} microohm cm")
print(f"relative rise, copper: {100 * alpha_cu * RISE:.1f} %")
print(f"relative rise, alloy: {100 * alpha_alloy * RISE:.1f} %")
print("FREE-FLIGHT SIMULATION")
print(f"alloy resistivity: {sim_cold:.3f} microohm cm")
print(f"alloy slope: {sim_slope:.5f} microohm cm/K")
print("BLOCH-GRUENEISEN CURVE")
print(f"Debye temperature (rough): {DEBYE_T:.0f} K")
print(f"alpha copper from curve: {1e3 * bloch_alpha:.2f} 1e-3/K")
print(f"temperature of use: {T_USE:.0f} K")
print(f"curve minus tangent there: {curvature_error:.4f} microohm cm")
print("UNEQUAL ELECTRON GROUPS")
print(f"anisotropy a (chosen): {ANISOTROPY:.1f}")
print(f"mean phonon term p: {p_mean:.3f} microohm cm")
print(f"excess resistivity: {excess:.3f} microohm cm")
print(f"slope increase: {100 * slope_gain:.2f} %")
print(f"alpha alloy: {1e3 * alpha_groups:.3f} 1e-3/K")
print(f"change of alpha: {percent(alpha_groups):.2f} %")
print("THERMAL EXPANSION")
print(f"expansion (rough): {1e3 * EXPANSION:.3f} 1e-3/K")
print(f"alpha of resistance: {1e3 * alpha_resistance:.3f} 1e-3/K")
print(f"change of alpha: {percent(alpha_resistance):.2f} %")
print("SURFACE SCATTERING")
print(f"electron density (rough): {DENSITY * 1e-6:.1e} cm^-3")
print(f"line thickness (chosen): {THICKNESS:.0f} nm")
print(f"rho times mean free path: {rho_lambda:.1f} microohm cm nm")
print(f"mean free path in alloy: {mean_path:.1f} nm")
print(f"surface term: {surface_term:.4f} microohm cm")
print(f"alpha alloy line: {1e3 * alpha_film:.3f} 1e-3/K")
print(f"change of alpha: {percent(alpha_film):.2f} %")
print("success")
```

Output:

```
INPUTS (copper values rough)
room temperature: 293 K
copper resistivity: 1.7 microohm cm
copper slope: 0.0068 microohm cm/K
solute resistivity: 1.3 microohm cm
MAIN RESULTS
alloy resistivity: 3.0 microohm cm
alpha copper: 4.00 1e-3/K
alpha copper: 4000 ppm/K
alpha alloy: 2.27 1e-3/K
alpha alloy: 2267 ppm/K
ratio alloy/copper: 0.567
reduction of alpha: 43.3 %
temperature rise: 50 K
added resistivity, both: 0.34 microohm cm
relative rise, copper: 20.0 %
relative rise, alloy: 11.3 %
FREE-FLIGHT SIMULATION
alloy resistivity: 2.998 microohm cm
alloy slope: 0.00682 microohm cm/K
BLOCH-GRUENEISEN CURVE
Debye temperature (rough): 330 K
alpha copper from curve: 3.88 1e-3/K
temperature of use: 378 K
curve minus tangent there: -0.0065 microohm cm
UNEQUAL ELECTRON GROUPS
anisotropy a (chosen): 0.3
mean phonon term p: 1.868 microohm cm
excess resistivity: 0.069 microohm cm
slope increase: 1.67 %
alpha alloy: 2.253 1e-3/K
change of alpha: -0.62 %
THERMAL EXPANSION
expansion (rough): 0.017 1e-3/K
alpha of resistance: 2.250 1e-3/K
change of alpha: -0.75 %
SURFACE SCATTERING
electron density (rough): 8.5e+22 cm^-3
line thickness (chosen): 1000 nm
rho times mean free path: 65.7 microohm cm nm
mean free path in alloy: 21.9 nm
surface term: 0.0247 microohm cm
alpha alloy line: 2.248 1e-3/K
change of alpha: -0.82 %
success
```
